# The Last Bound State of a Screened Charge in Two Dimensions: test program

```python
"""
Result under test: a statically Thomas-Fermi-screened attractive charge in a
2D electron plane keeps a one-electron bound state for every finite screening
wavenumber q_s; in 3D the state is lost at a finite k_s.
Scaled problem: H = -Laplacian - lam*v, lengths in 1/q_s (1/k_s in 3D),
lam = 2/(q_s a), a = effective Bohr radius, energy = -alpha^2.
2D: v(k) = 2 pi/(k+1).   3D: v(r) = exp(-r)/r.
Ry = hbar^2/(2 m a^2).  Binding = Ry (q_s a)^2 alpha^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ellipk, k0e, k1e

pi = np.pi

# ---------- Gaussian basis exp(-c r^2), even-tempered over many decades
expo = 1e-17 * 2.2 ** np.arange(68)
ca, cb = expo[:, None], expo[None, :]
p = ca + cb
S2, T2 = pi / p, 4 * pi * ca * cb / p**2
S3 = (pi / p) ** 1.5
T3 = 6 * ca * cb / p * S3
lk = np.linspace(np.log(1e-13), np.log(2e4), 2400)
k = np.exp(lk)
hk = lk[1] - lk[0]
gauss_k = np.exp(-k**2 / (4 * p[:, :, None]))


def attraction_2d(g):
    """Matrix of v, where v(k) = 2 pi g(k) is given on the grid k."""
    return pi / p * (gauss_k @ (hk * k**2 * g))


def top_eigenvalue(A, B):
    d = 1 / np.sqrt(np.diag(B))
    dd = d[:, None] * d[None, :]
    n = len(d)
    return eigh(A * dd, B * dd, eigvals_only=True,
                subset_by_index=[n - 1, n - 1])[0]


def coupling(alpha, W, T, S):
    """Coupling lam at which the ground state has energy -alpha^2."""
    return 1 / top_eigenvalue(W, T + alpha**2 * S)


def decay_constant(g, lam=1.0):
    W = attraction_2d(g)
    f = lambda t: coupling(np.exp(t), W, T2, S2) - lam
    return np.exp(brentq(f, np.log(1e-6), np.log(5.0), xtol=1e-10))


g_tf = 1 / (k + 1)
W2 = attraction_2d(g_tf)
lr = np.linspace(np.log(1e-9), np.log(60.0), 1500)
r3 = np.exp(lr)
W3 = np.array([[4 * pi * (lr[1] - lr[0]) * np.sum(
    r3**2 * np.exp(-r3 - q * r3**2)) for q in row] for row in p])

# ---------- real-space potential and its definition as a Hankel transform
ls = np.linspace(-30, 4.5, 700)
s = np.exp(ls)
s_weight = (ls[1] - ls[0]) * s**2 * np.exp(-s)


def v_real(x):
    x = np.asarray(x, dtype=float)
    return np.sum(s_weight / (s**2 + x[..., None] ** 2) ** 1.5, axis=-1)


for x in (0.7, 2.0):
    osc = mp.quadosc(lambda q: mp.besselj(0, q * x) / (q + 1),
                     [0, mp.inf], omega=x)
    assert abs(1 / x - float(osc) - v_real(x)) < 1e-6
assert abs(v_real(100.0) * 100.0**3 - 1) < 2e-3
lx = np.linspace(-20, 25, 1500)
x_grid = np.exp(lx)
v_grid = v_real(x_grid)
hx = lx[1] - lx[0]
integral_v = 2 * pi * hx * np.sum(x_grid**2 * v_grid)
assert abs(integral_v / (2 * pi) - 1) < 1e-5

# ---------- trial function exp(-x^b): vanishing gradient energy in 2D
b, lam_trial = 0.02, 0.1
t = np.linspace(-600, 250, 8501)
psi = np.exp(-np.exp(b * t))
kin = 2 * pi * np.sum(np.gradient(psi, t) ** 2) * (t[1] - t[0])
assert abs(kin / (pi * b / 2) - 1) < 1e-4
att = lam_trial * 2 * pi * hx * np.sum(
    x_grid**2 * v_grid * np.exp(-2 * x_grid**b))
assert kin - att < 0

# ---------- basis solver against exact and against radial integration
alpha_bare = decay_constant(1 / k)
assert abs(alpha_bare - 1) < 1e-3      # unscreened 2D level is 4 Ry
alpha_tf = decay_constant(g_tf)


def mismatch(alpha, lam=1.0, r_match=2.0):
    def rhs(u, y):
        r = np.exp(u)
        return [y[1], r**2 * (alpha**2 - lam * v_real(r)) * y[0]]
    r0, far = 1e-6, 25 / alpha
    opt = dict(method="DOP853", rtol=1e-9, atol=1e-12)
    y_in = solve_ivp(rhs, (np.log(r0), np.log(r_match)),
                     [1.0, -lam * r0], **opt).y[:, -1]
    slope = -alpha * far * k1e(alpha * far) / k0e(alpha * far)
    y_out = solve_ivp(rhs, (np.log(far), np.log(r_match)),
                      [1.0, slope], **opt).y[:, -1]
    return y_in[1] / y_in[0] - y_out[1] / y_out[0]


alpha_shoot = brentq(mismatch, 0.05, 0.8, xtol=1e-8)
assert abs(alpha_tf / alpha_shoot - 1) < 1e-3

# ---------- weak-coupling law: 1/lam + ln(alpha) + 1 -> 0 as lam -> 0
alphas = np.array([1e-3, 1e-5, 1e-7])
lam2 = np.array([coupling(al, W2, T2, S2) for al in alphas])
lam3 = np.array([coupling(al, W3, T3, S3) for al in alphas])
residual = 1 / lam2 + np.log(alphas) + 1
intercept = np.polyfit(lam2, residual, 2)[-1]
assert abs(intercept) < 0.01
assert abs(residual[2]) < abs(residual[1]) < abs(residual[0])


# ---------- 3D threshold by zero-energy radial integration; Hardy bound
def slope_far(lam):
    rhs = lambda r, y: [y[1], -lam * np.exp(-r) / r * y[0]]
    return solve_ivp(rhs, (1e-7, 40.0), [1e-7, 1.0], method="DOP853",
                     rtol=1e-10, atol=1e-13).y[1, -1]


ksa_crit = 2 / brentq(slope_far, 1.0, 2.5)
assert abs(2 / lam3[-1] / ksa_crit - 1) < 1e-3
hardy = top_eigenvalue(2 * pi * np.sqrt(pi / p), T3)
assert 3.6 < hardy < 4.0               # Hardy: never above 4
hardy_ksa = 8 * np.max(r3 * np.exp(-r3))
assert abs(hardy_ksa - 8 / np.e) < 1e-3 and hardy_ksa > ksa_crit

# ---------- example: GaAs-like well, rough typical values
m, kappa = 0.067 * sc.m_e, 12.9
n, width, mobility = 3e15, 10e-9, 3.0
meV = 1e-3 * sc.e
a = 4 * pi * sc.epsilon_0 * kappa * sc.hbar**2 / (m * sc.e**2)
Ry = sc.hbar**2 / (2 * m * a**2) / meV
dos = m / (pi * sc.hbar**2)
q_s = sc.e**2 / (2 * sc.epsilon_0 * kappa) * dos
assert abs(q_s * a - 2) < 1e-9
E_F = n / dos / meV
k_F = np.sqrt(2 * pi * n)
r_s = 1 / (a * np.sqrt(pi * n))

# 3D threshold density from the density response
kF3 = pi * ksa_crit**2 / (4 * a)
n3_crit = kF3**3 / (3 * pi**2)
n3 = lambda mu: (2 * m * mu) ** 1.5 / (3 * pi**2 * sc.hbar**3)
mu3 = (sc.hbar * kF3) ** 2 / (2 * m)
dn3 = (n3(1.001 * mu3) - n3(0.999 * mu3)) / (0.002 * mu3)
ks3 = np.sqrt(sc.e**2 / (sc.epsilon_0 * kappa) * dn3)
assert abs(ks3 * a / ksa_crit - 1) < 1e-4

# thermal reduction of 2D screening, from the Fermi integral (kT = DOS = 1)
fermi_n = lambda mu: quad(lambda e: 1 / (1 + np.exp(e - mu)), 0, 60)[0]
for mu in (-1.0, 1.5):
    slope = (fermi_n(mu + 1e-3) - fermi_n(mu - 1e-3)) / 2e-3
    assert abs(slope - (1 - np.exp(-fermi_n(mu)))) < 1e-5


# static Lindhard response relative to the density of states
def lindhard(q_over_kf):
    q = np.asarray(q_over_kf, dtype=float)
    return 1 - np.sqrt(np.clip(1 - (2 / q) ** 2, 0, None))


node, wt = np.polynomial.legendre.leggauss(400)
kk, wk = (node + 1) / 2, wt / 2
theta = 2 * pi * np.arange(4000) / 4000
for q in (1.2, 3.0):
    den = q**2 + 2 * q * kk[:, None] * np.cos(theta) + 0.02j
    direct = 2 / pi * np.sum(wk * kk * np.mean(1 / den, axis=1).real) * 2 * pi
    assert abs(direct - lindhard(q)) < 0.02   # finite broadening 0.02
chi = lindhard(k * q_s / k_F)

# exchange part of d(mu)/dn, times the density of states, sign reversed
disc = quad(lambda y: y * 2 / pi * ellipk(y**2), 0, 1)[0]
mu_x = lambda dens: (-sc.e**2 / (4 * pi * sc.epsilon_0 * kappa)
                     * disc * np.sqrt(2 * pi * dens))
eta = -dos * (mu_x(1.001 * n) - mu_x(0.999 * n)) / (0.002 * n)
assert abs(eta / (np.sqrt(2) * r_s / pi) - 1) < 1e-4

# form factors of the lowest state of a hard-wall well, donor at the centre
node, wt = np.polynomial.legendre.leggauss(200)
u, wu = (node + 1) / 2, wt / 2
rho = lambda z: 2 * np.cos(pi * z) ** 2        # z in units of the width
corr = np.array([(1 - y) * np.sum(wu * rho(-0.5 + (1 - y) * u)
                                  * rho(-0.5 + (1 - y) * u + y)) for y in u])


def form_factors(q_width):
    q = np.atleast_1d(q_width)[:, None]
    f_imp = np.sum(wu * rho(u / 2) * np.exp(-q * u / 2), axis=1)
    f_ee = 2 * np.sum(wu * corr * np.exp(-q * u), axis=1)
    return f_imp, f_ee


zg = (np.arange(600) + 0.5) / 600 - 0.5
direct = np.sum(rho(zg)[:, None] * rho(zg)
                * np.exp(-3 * abs(zg[:, None] - zg))) / 600**2
assert abs(direct - form_factors(3.0)[1][0]) < 1e-4
assert all(abs(f[0] - 1) < 1e-9 for f in form_factors(0.0))
f_imp, f_ee = form_factors(k * q_s * width)

to_meV = Ry * (q_s * a) ** 2
binding = lambda g: to_meV * decay_constant(g) ** 2
E_tf = to_meV * alpha_tf**2
E_lind = binding(1 / (k + chi))
E_width = binding(f_imp / (k + f_ee))
E_both = binding(f_imp / (k + chi * f_ee))
E_xel = binding(1 / (k + chi - eta * chi * k))
E_xtest = binding(1 / (k + chi / (1 - eta * chi)))
assert E_lind > E_tf
length = 1 / (alpha_tf * q_s)
V_at_a = 2 * Ry * q_s * a * float(v_real(q_s * a))
broadening = sc.hbar * sc.e / (m * mobility) / meV
subband = 3 * (sc.hbar * pi / width) ** 2 / (2 * m) / meV

print("GENERAL RESULTS")
print(f"integral of v over plane / (2 pi): {integral_v/(2*pi):.6f}")
print(f"trial b = {b}, q_s a = {2/lam_trial:.0f}: gradient energy {kin:.4f}")
print(f"  attraction {att:.4f}, sum {kin-att:.4f} (scaled units)")
print("screening at which decay constant/q_s (k_s in 3D) is alpha:")
for al, l2, l3 in zip(alphas, lam2, lam3):
    print(f"  alpha {al:.0e}: 2D q_s a = {2/l2:.3f}, 3D k_s a = {2/l3:.4f}")
print(f"weak-coupling intercept (should be 0): {intercept:.5f}")
print(f"3D threshold k_s a: {ksa_crit:.4f}")
print(f"3D Hardy sufficient k_s a: {hardy_ksa:.4f}")
print(f"largest Hardy ratio in basis (limit 4): {hardy:.3f}")
print("2D binding / Ry: computed, and strong-screening law")
for qa in (2, 4, 8, 16):
    al = decay_constant(g_tf, 2 / qa)
    print(f"  q_s a = {qa}: {qa**2*al**2:.4e}, {qa**2*np.exp(-2-qa):.4e}")
print("EXAMPLE: GaAs-like well")
print(f"mass {m/sc.m_e:.3f} m0, kappa {kappa}, n {n*1e-4:.1e} cm^-2")
print(f"width {width*1e9:.0f} nm, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"a = {a*1e9:.2f} nm, Ry = {Ry:.3f} meV")
print(f"q_s = {q_s*1e-9:.4f} nm^-1, 1/q_s = {1e9/q_s:.2f} nm")
print(f"E_F = {E_F:.2f} meV, k_F = {k_F*1e-9:.4f} nm^-1, r_s = {r_s:.3f}")
print(f"bare 2D binding: {to_meV*alpha_bare**2:.2f} meV")
print(f"alpha/q_s: basis {alpha_tf:.5f}, radial {alpha_shoot:.5f}")
print(f"TF-screened 2D binding: {E_tf:.3f} meV")
print(f"decay length: {length*1e9:.1f} nm")
print(f"one donor per pi*length^2: {1e-4/(pi*length**2):.2e} cm^-2")
print(f"3D TF threshold density: {n3_crit*1e-6:.2e} cm^-3")
print("NEGLECTED EFFECTS: binding in meV")
print(f"Lindhard, zero width: {E_lind:.3f}")
print(f"TF, finite width: {E_width:.3f}")
print(f"Lindhard, finite width: {E_both:.3f}")
print(f"exchange/DOS ratio eta: {eta:.3f}")
print(f"Lindhard + exchange, felt by electron: {E_xel:.3f}")
print(f"Lindhard + exchange, test-charge potential: {E_xtest:.3f}")
for temp in (4.2, 77.0, 300.0):
    kT = sc.k * temp / meV
    frac = 1 - np.exp(-E_F / kT)
    print(f"T {temp:.1f} K: kT {kT:.2f} meV, q_s factor {frac:.3f}, "
          f"binding {binding(1/(k+frac)):.3f}")
print(f"|V| at r = a (far below its mean in the bound state): {V_at_a:.2f} meV, over E_F: {V_at_a/E_F:.3f}")
print(f"hbar/tau from mobility (transport time, not donor level width): {broadening:.3f} meV")
print(f"second subband above first, hard walls: {subband:.0f} meV")
print("tests ok")
```

It prints:

```
GENERAL RESULTS
integral of v over plane / (2 pi): 1.000000
trial b = 0.02, q_s a = 20: gradient energy 0.0314
  attraction 0.0848, sum -0.0533 (scaled units)
screening at which decay constant/q_s (k_s in 3D) is alpha:
  alpha 1e-03: 2D q_s a = 12.151, 3D k_s a = 1.1890
  alpha 1e-05: 2D q_s a = 21.212, 3D k_s a = 1.1906
  alpha 1e-07: 2D q_s a = 30.365, 3D k_s a = 1.1906
weak-coupling intercept (should be 0): 0.00020
3D threshold k_s a: 1.1906
3D Hardy sufficient k_s a: 2.9430
largest Hardy ratio in basis (limit 4): 3.853
2D binding / Ry: computed, and strong-screening law
  q_s a = 2: 5.7056e-01, 7.3263e-02
  q_s a = 4: 1.1988e-01, 3.9660e-02
  q_s a = 8: 4.9275e-03, 2.9056e-03
  q_s a = 16: 5.0090e-06, 3.8989e-06
EXAMPLE: GaAs-like well
mass 0.067 m0, kappa 12.9, n 3.0e+11 cm^-2
width 10 nm, mobility 30000 cm2/Vs
a = 10.19 nm, Ry = 5.478 meV
q_s = 0.1963 nm^-1, 1/q_s = 5.09 nm
E_F = 10.72 meV, k_F = 0.1373 nm^-1, r_s = 1.011
bare 2D binding: 21.91 meV
alpha/q_s: basis 0.37768, radial 0.37768
TF-screened 2D binding: 3.125 meV
decay length: 13.5 nm
one donor per pi*length^2: 1.75e+11 cm^-2
3D TF threshold density: 4.41e+16 cm^-3
NEGLECTED EFFECTS: binding in meV
Lindhard, zero width: 4.735
TF, finite width: 1.602
Lindhard, finite width: 1.762
exchange/DOS ratio eta: 0.455
Lindhard + exchange, felt by electron: 7.647
Lindhard + exchange, test-charge potential: 2.393
T 4.2 K: kT 0.36 meV, q_s factor 1.000, binding 3.125
T 77.0 K: kT 6.64 meV, q_s factor 0.801, binding 4.305
T 300.0 K: kT 25.85 meV, q_s factor 0.339, binding 9.571
|V| at r = a (far below its mean in the bound state): 1.30 meV, over E_F: 0.121
hbar/tau from mobility (transport time, not donor level width): 0.576 meV
second subband above first, hard walls: 168 meV
tests ok
```
